# Appendix: Langmuir adsorption of one and several molecular species from the rate balance

## Premises and notation

A surface carries $n_s$ identical sites per unit area. Species $i=1,\dots,n$ adsorb from the gas under the following premises.

1. Each molecule adsorbs intact on one site, and a site holds at most one molecule.
2. The adsorbed molecules do not interact, so the rate constants do not depend on coverage.
3. Adsorption and desorption are the sole processes: there is no reaction, no dissociation and no displacement of one molecule by another.
4. The temperature $T$ and the partial pressures $p_i>0$ are constant in time.
5. The surface is empty at $t=0$.

The coverage $\theta_i$ is the fraction of sites occupied by species $i$, and the fraction of empty sites is

$$v=1-\sum_j\theta_j .$$

An empty site is filled by species $i$ at the rate $k_{a,i}p_i$, and a molecule of species $i$ desorbs at the rate $k_{d,i}$. Both constants are positive. The abbreviations

$$a_i=k_{a,i}p_i,\qquad d_i=k_{d,i},\qquad K_i=\frac{k_{a,i}}{k_{d,i}}$$

give $K_ip_i=a_i/d_i$. Gain minus loss for each species is

$$\frac{d\theta_i}{dt}=a_i\Big(1-\sum_j\theta_j\Big)-d_i\theta_i. \tag{1}$$

## The adsorption constant from the gas flux

Let the gas be ideal, with a Maxwell velocity distribution at temperature $T$. Species $i$ has molecular mass $m_i$ and number density $p_i/(k_BT)$. The number of its molecules that strike unit area per unit time is the density times the mean of the positive normal velocity:

$$\Phi_i=\frac{p_i}{k_BT}\int_0^\infty u\,\sqrt{\frac{m_i}{2\pi k_BT}}\;e^{-m_iu^2/(2k_BT)}\,du=\frac{p_i}{\sqrt{2\pi m_ik_BT}} .$$

Each site has the area $1/n_s$. A molecule that strikes an empty site sticks with the constant probability $s_i$, and one that strikes an occupied site returns to the gas. An empty site is therefore filled at the rate $s_i\Phi_i/n_s$, so that

$$k_{a,i}=\frac{s_i}{n_s\sqrt{2\pi m_ik_BT}} . \tag{2}$$

For desorption, the Arrhenius form with prefactor $\nu_i$ and energy $E_i$ per molecule is taken as a premise:

$$k_{d,i}=\nu_i\,e^{-E_i/(k_BT)} . \tag{3}$$

Equations (1) to (3) define the model. The derivations below use (1) alone.

## The coverages stay physical

The physical region is $\theta_i\ge0$ for all $i$, together with $v\ge0$. On a face $\theta_i=0$ of this region, (1) gives $d\theta_i/dt=a_iv\ge0$. On the face $v=0$, summing (1) gives $dv/dt=\sum_id_i\theta_i\ge0$. The flow does not leave through any face, and by Nagumo's theorem a solution that starts in this closed convex region stays in it.

Each coverage is also positive for $t>0$. At $t=0$ its slope is $a_i>0$, so it is positive at some early time $t_0$, which can be chosen as small as desired. Afterwards $d\theta_i/dt\ge-d_i\theta_i$, which gives $\theta_i(t)\ge\theta_i(t_0)e^{-d_i(t-t_0)}>0$. Ratios of coverages are thus defined for all $t>0$.

## Stationary coverages

Setting the left side of (1) to zero gives $a_iv=d_i\theta_i$, or

$$\theta_i^{\rm eq}=K_ip_i\,v^{\rm eq}.$$

Summation over the species gives $1-v^{\rm eq}=v^{\rm eq}\sum_jK_jp_j$. Hence

$$v^{\rm eq}=\frac{1}{1+\sum_jK_jp_j},\qquad \theta_i^{\rm eq}=\frac{K_ip_i}{1+\sum_jK_jp_j}. \tag{4}$$

This is the competitive Langmuir isotherm. Adding a species enlarges the denominator and lowers the stationary coverage of every other species. The ratio of two coverages,

$$\frac{\theta_1^{\rm eq}}{\theta_2^{\rm eq}}=\frac{K_1p_1}{K_2p_2},$$

does not depend on the remaining species.

## Approach to the stationary state

It remains to show that the solution reaches (4). The deviations $x_i=\theta_i-\theta_i^{\rm eq}$ obey

$$\frac{dx_i}{dt}=-a_i\sum_jx_j-d_ix_i ,$$

because the constant terms cancel. Define $V=\tfrac12\sum_ix_i^2/a_i$, which is zero when all deviations vanish and positive otherwise. Its derivative is

$$\frac{dV}{dt}=\sum_i\frac{x_i}{a_i}\frac{dx_i}{dt}=-\Big(\sum_ix_i\Big)^2-\sum_i\frac{d_i}{a_i}x_i^2\le-2d_{\min}V,$$

where $d_{\min}$ is the smallest of the $d_i$. Therefore $V(t)\le V(0)e^{-2d_{\min}t}$, and every coverage tends to its value in (4).

## One species

For $n=1$, (1) reads $d\theta/dt=a-(a+d)\theta$. Multiplication by the integrating factor $e^{(a+d)t}$ gives

$$\frac{d}{dt}\left[\theta\,e^{(a+d)t}\right]=a\,e^{(a+d)t}.$$

Integration from $0$ to $t$ with $\theta(0)=0$ yields

$$\theta(t)=\theta^{\rm eq}\left[1-e^{-(k_ap+k_d)t}\right],\qquad \theta^{\rm eq}=\frac{a}{a+d}=\frac{Kp}{1+Kp}. \tag{5}$$

The relaxation rate is the sum of the filling rate and the desorption rate.

## Two species: early and late ratios

At $t=0$ all coverages vanish, and (1) gives $d\theta_i/dt=a_i$. Differentiating (1) once more gives

$$\left.\frac{d^2\theta_i}{dt^2}\right|_0=-a_i(a_1+a_2)-d_ia_i .$$

The Taylor expansion is therefore

$$\theta_i=a_it\left[1-\tfrac12(a_1+a_2+d_i)t+O(t^2)\right].$$

In the ratio the common term $a_1+a_2$ cancels to first order:

$$\frac{\theta_1}{\theta_2}=\frac{a_1}{a_2}\left[1+\tfrac12(d_2-d_1)t+O(t^2)\right]. \tag{6}$$

The two limits are thus

$$\lim_{t\to0}\frac{\theta_1}{\theta_2}=\frac{k_{a,1}p_1}{k_{a,2}p_2},\qquad
\lim_{t\to\infty}\frac{\theta_1}{\theta_2}=\frac{K_1p_1}{K_2p_2}=\frac{k_{a,1}p_1}{k_{a,2}p_2}\,\frac{k_{d,2}}{k_{d,1}}. \tag{7}$$

The early ratio is set by arrival and sticking. The late ratio differs from it by the factor $k_{d,2}/k_{d,1}$.

## Two species: the full time course

For $n=2$ the deviations obey $d\mathbf x/dt=-M\mathbf x$ with

$$M=\begin{pmatrix}a_1+d_1&a_1\\a_2&a_2+d_2\end{pmatrix}.$$

The eigenvalues of $M$ solve $\lambda^2-S\lambda+D=0$, where

$$S=a_1+a_2+d_1+d_2,\qquad D=a_1d_2+a_2d_1+d_1d_2,$$

$$\lambda_\pm=\tfrac12\left(S\pm\sqrt{S^2-4D}\right). \tag{8}$$

Here $S^2-4D=(a_1+d_1-a_2-d_2)^2+4a_1a_2>0$, so the eigenvalues are real and distinct. Their sum $S$ and product $D$ are positive, so both are positive. Each coverage then has the form

$$\theta_i(t)=\theta_i^{\rm eq}+A_ie^{-\lambda_+t}+B_ie^{-\lambda_-t}.$$

The initial value and initial slope require $A_i+B_i=-\theta_i^{\rm eq}$ and $-\lambda_+A_i-\lambda_-B_i=a_i$. Solving these two equations gives

$$A_i=\frac{\lambda_-\theta_i^{\rm eq}-a_i}{\lambda_+-\lambda_-},\qquad
B_i=\frac{a_i-\lambda_+\theta_i^{\rm eq}}{\lambda_+-\lambda_-}. \tag{9}$$

Since $\lambda_-<\lambda_+$, the term with $B_i$ dominates at late times when $B_i\ne0$. If $B_i>0$, species $i$ approaches its stationary coverage from above: it first overshoots and is then partly replaced through desorption and refilling of the sites.

## Numerical illustration: CO and a competitor on Cu(100)

Consider a model of the Cu(100) surface of a wiring film at 200 K, exposed to CO (species 1, mass 28.010 amu) at 10⁻⁴ Pa. The model assumes 1.5 × 10¹⁹ sites per m², a sticking probability of 1 on empty sites and a desorption prefactor of 10¹³ s⁻¹, the last two for both species. The assumed desorption energy of CO is 0.55 eV. The competitor B (species 2) is a model molecule with an assumed mass of 44 amu and an assumed desorption energy of 0.50 eV, at a pressure of 4 × 10⁻⁴ Pa.

Equations (2) and (3) give these rates:

| Quantity | CO | B |
|---|---:|---:|
| $k_a$ in Pa⁻¹ s⁻¹ | 2350 | 1870 |
| $a=k_ap$ in s⁻¹ | 0.235 | 0.749 |
| $k_d$ in s⁻¹ | 0.138 | 2.52 |
| $Kp$ | 1.70 | 0.298 |

For CO alone, (5) gives a stationary coverage of 0.629 and a relaxation time $1/(k_ap+k_d)$ of 2.68 s. With B present, (4) gives 0.567 for CO and 0.0994 for B.

The eigenvalues (8) are $\lambda_+=$ 3.32 s⁻¹ and $\lambda_-=$ 0.313 s⁻¹. The time course from (9) is:

| Time in s | $\theta_{\rm CO}$ | $\theta_{\rm B}$ | $\theta_{\rm CO}/\theta_{\rm B}$ |
|---:|---:|---:|---:|
| 0.1 | 0.0223 | 0.0631 | 0.353 |
| 1 | 0.166 | 0.192 | 0.861 |
| 10 | 0.543 | 0.105 | 5.15 |

By (7) the ratio starts at 0.313 and tends to 5.70. B fills sites faster and is the majority species at first, but it also desorbs faster. The two coverages are equal at 1.20 s, and CO is the majority species in the stationary state. For B the coefficient $B_2$ is 0.139, which is positive, so its coverage approaches the stationary value from above. In this model the order of the two coverages at early times is thus the reverse of their stationary order.